# Gas-Phase Hydride Affinity of Borane and the Role of Diffuse Functions

## Question

Borohydride, $\mathrm{BH_4^-}$, is used as a reductant in electroless plating. One measure of how tightly it holds hydride is the energy of the gas-phase reaction

$$\mathrm{BH_4^-\longrightarrow BH_3+H^-} .$$

The electronic hydride affinity of borane is defined as

$$A=E(\mathrm{BH_3})+E(\mathrm{H^-})-E(\mathrm{BH_4^-}), \tag{1}$$

so that $A>0$ means that $\mathrm{BH_4^-}$ lies below the separated products. The nuclei are at rest in (1).

Two Gaussian basis sets are compared. DZ is cc-pVDZ, a valence basis. aDZ is aug-cc-pVDZ, which contains every DZ function and adds diffuse ones, that is, Gaussians $e^{-\alpha r^2}$ with small $\alpha$ that reach far from the nucleus. The molecules are treated by coupled cluster with single, double and perturbative triple excitations, CCSD(T), with the boron 1s electrons left uncorrelated. $\mathrm{H^-}$ is treated by full configuration interaction (full CI), the lowest energy that two electrons can have in the given basis. Relativity is omitted.

$\mathrm{BH_3}$ is planar with bond length 1.202 Å and $\mathrm{BH_4^-}$ is tetrahedral with 1.249 Å. These lengths come from second-order perturbation theory (MP2) in aDZ and are held fixed when the basis changes. The energies in hartree are:

| Species | DZ | aDZ |
|---|---|---|
| $\mathrm{BH_3}$ | −26.50866 | −26.51273 |
| $\mathrm{BH_4^-}$ | −27.13917 | −27.15447 |
| $\mathrm{H^-}$ | −0.46986 | −0.52403 |
| H atom | −0.49928 | −0.49933 |

Use 1 hartree = 27.211 eV.

**(a)** Calculate $A$ in both bases. What property must the method have for the subtraction in (1) to be meaningful?

**(b)** Express the difference between the two affinities through the basis error of each species. Which signs does the variational principle fix? Identify the main contribution.

**(c)** Does each basis bind the second electron of $\mathrm{H^-}$? Derive the decay of the outer electron, and find the best energy obtainable with both electrons in one orbital $e^{-kr}$. A reference calculation with explicit dependence on the electron–electron distance gives $E(\mathrm{H^-})=-0.52771$ hartree.

**(d)** $\mathrm{H^-}$ is recomputed at its site in $\mathrm{BH_4^-}$, with the basis functions of the other atoms present but without their nuclei and electrons. Its energy falls by 0.640 eV in DZ and by 0.031 eV in aDZ. What does this show? What happens to $A$ if diffuse functions are given to free $\mathrm{H^-}$ alone?

**(e)** With a triple-zeta valence basis (TZ, cc-pVTZ) the affinity is 4.028 eV; with diffuse s and p functions added (TZ+sp) it is 3.294 eV. Discuss convergence. Full CI for $\mathrm{H^-}$ lies above the reference of part (c) by 0.100 eV in aDZ and by 0.045 eV in TZ+sp.

**(f)** Convert the TZ+sp result to a reaction enthalpy at 298.15 K. The harmonic zero-point energies are 0.742 eV for $\mathrm{BH_3}$ and 0.941 eV for $\mathrm{BH_4^-}$. Then estimate the scale of hydration and discuss what the number means for a plating bath.

## Model answers

### (a) The two affinities

Values in eV are converted from unrounded energies, so their last digit can differ by one from a conversion of the rounded numbers. Inserting the energies in (1) gives, without diffuse functions,

$$A_{\rm DZ}=-26.50866-0.46986+27.13917=0.16065\ \text{hartree}=4.372\ \text{eV},$$

and with them

$$A_{\rm aDZ}=-26.51273-0.52403+27.15447=0.11771\ \text{hartree}=3.203\ \text{eV}.$$

The method must be size consistent: for two fragments so far apart that they do not interact, one calculation on the pair must give the sum of the fragment energies. Otherwise $A$ would contain an error that has nothing to do with bonding.

Coupled cluster writes the wavefunction as $e^{T}\Phi$, where $\Phi$ is the reference determinant and $T$ creates excitations. For separated closed-shell fragments X and Y, $T=T_X+T_Y$. The two parts commute, so $e^{T}=e^{T_X}e^{T_Y}$. The wavefunction is then an antisymmetrized product and the energy is a sum. The triples correction is also additive, because its terms connect excitations on the same fragment.

A calculation with $\mathrm{H^-}$ placed 50 Å from $\mathrm{BH_3}$ in aDZ differs from the fragment sum by −0.055 meV, which is negligible here.

Full CI for $\mathrm{H^-}$ belongs to the same hierarchy. With two electrons no excitation beyond doubles exists, and

$$e^{T_1+T_2}\Phi=\left[1+T_1+\left(T_2+\tfrac12T_1^2\right)\right]\Phi .$$

The coefficients of the singles and doubles can be chosen freely, so CCSD reaches every two-electron state that overlaps $\Phi$. There are no triples to add.

### (b) Separating the basis errors

For each species X let

$$d(X)=E_{\rm DZ}(X)-E_{\rm aDZ}(X). \tag{2}$$

This is the energy by which X is raised when the diffuse functions are removed. Writing (1) for both bases and subtracting term by term gives

$$A_{\rm DZ}-A_{\rm aDZ}=d(\mathrm{BH_3})+d(\mathrm{H^-})-d(\mathrm{BH_4^-}). \tag{3}$$

The last sign is negative because raising $\mathrm{BH_4^-}$ makes it easier to take apart.

Every wavefunction that can be built in DZ can also be built in aDZ. A minimum over a larger set cannot lie above the minimum over a subset. Hence $d(\mathrm{H^-})\ge0$ for full CI. The same argument gives $d(X)\ge0$ for the lowest Hartree–Fock solution of each species. It does not apply to CCSD(T), whose energy is not the minimum of an expectation value. For the two molecules the signs must therefore be read from the results.

The variational principle does not fix the sign of (3) either, since one term is subtracted. The affinity is overestimated relative to aDZ if

$$d(\mathrm{H^-})>d(\mathrm{BH_4^-})-d(\mathrm{BH_3}). \tag{4}$$

From the table,

$$d(\mathrm{H^-})=0.05417\ \text{hartree}=1.474\ \text{eV},$$

while $d(\mathrm{BH_3})=0.111$ eV and $d(\mathrm{BH_4^-})=0.416$ eV. Condition (4) reads $1.474>0.305$ and is satisfied. Equation (3) becomes

$$0.111+1.474-0.416=1.169\ \text{eV}.$$

The overestimate is 36% of the aDZ affinity. Free hydride alone would cause a shift of 1.474 eV. The two molecules together reduce it by 0.305 eV.

The effect is already present in mean field: the affinities from restricted Hartree–Fock, in which paired electrons share one spatial orbital, differ by 0.905 eV. Correlation raises the difference by a further 0.264 eV.

### (c) Why free hydride is so sensitive

**Binding in the two bases.** The energy needed to remove the second electron is $E(\mathrm{H})-E(\mathrm{H^-})$. It is

$$\begin{aligned}
\text{DZ:}\quad &-0.49928+0.46986=-0.02942\ \text{hartree}=-0.801\ \text{eV},\\
\text{aDZ:}\quad &-0.49933+0.52403=0.02470\ \text{hartree}=0.672\ \text{eV}.
\end{aligned}$$

In DZ the ion lies above the neutral atom, so it is not bound. In a complete basis the energy could not remain there: the second electron could move far away with vanishing kinetic energy, and the total would fall at least to that of the atom. DZ has no functions for such an escape. It confines the electron near the proton and charges the cost to $E(\mathrm{H^-})$. The neutral atom changes by only 0.00005 hartree between the bases, so the fault lies in the description of the extra electron.

**Decay of the outer electron.** Let electron 2 be far from the proton while electron 1 remains in the atomic ground state $\phi$. The wavefunction is then approximately $\phi(\mathbf r_1)f(r_2)$. Electron 2 feels the attraction $-1/r_2$ of the proton and, to leading order, the repulsion $+1/r_2$ of electron 1. These cancel, and

$$-\tfrac12\nabla^2 f=-I f,\qquad I=E(\mathrm{H})-E(\mathrm{H^-}).$$

For a spherical function set $f=u/r$. Since $\nabla^2(u/r)=u''/r$, this becomes $u''=2Iu$. The solution that stays finite at large distance gives

$$f\propto\frac{e^{-\kappa r}}{r},\qquad \kappa=\sqrt{2I}. \tag{5}$$

With the reference energy and the atomic energy $-1/2$, $I=0.02771$ hartree and $\kappa=0.235$ in inverse bohr. The factor $e^{-2\kappa r}$ in the density falls to $1/e$ of its value over $1/(2\kappa)=2.1$ bohr. In the neutral atom, where the density is proportional to $e^{-2r}$, the distance is 0.5 bohr.

The computed rms distance of an electron from the proton shows the same confinement. It is 2.08 bohr in DZ, 3.15 bohr in aDZ and 3.41 bohr in the reference calculation. For a single Gaussian orbital $e^{-\alpha r^2}$ the density is proportional to $e^{-2\alpha r^2}$. Each Cartesian coordinate has variance $1/(4\alpha)$, so $\langle r^2\rangle=3/(4\alpha)$. An rms distance of 3.41 bohr would require $\alpha\approx0.064$ in inverse square bohr, which is a diffuse function.

**Both electrons in one exponential.** Take the normalized orbital $\sqrt{k^3/\pi}\,e^{-kr}$. Each electron has kinetic energy $k^2/2$ and nuclear attraction $-k$, which together give $k^2-2k$. For the repulsion, the electrostatic potential of one electron's charge cloud is the charge inside $r$ divided by $r$, plus the contribution of the outer shells:

$$\begin{aligned}
v(r)&=\frac1r\int_0^r4k^3x^2e^{-2kx}\,dx+\int_r^\infty4k^3x\,e^{-2kx}\,dx\\
&=\left[\frac1r-e^{-2kr}\left(\frac1r+2k+2k^2r\right)\right]+e^{-2kr}(k+2k^2r)\\
&=\frac1r-\left(\frac1r+k\right)e^{-2kr}.
\end{aligned}$$

Averaging $v$ over the other electron, with $\int_0^\infty r^n e^{-br}dr=n!/b^{n+1}$, gives

$$\begin{aligned}
\left\langle\frac1{r_{12}}\right\rangle
&=4k^3\int_0^\infty r^2e^{-2kr}v(r)\,dr\\
&=4k^3\left(\frac1{4k^2}-\frac1{16k^2}-\frac{2k}{64k^3}\right)=\frac58k .
\end{aligned}$$

The total energy is therefore

$$E(k)=k^2-\frac{11}{8}k,\qquad k_{\min}=\frac{11}{16},\qquad E_{\min}=-\left(\frac{11}{16}\right)^2=-0.473\ \text{hartree}. \tag{6}$$

This lies above the atom at $-0.5$. Putting both electrons in the same simple exponential does not bind the ion. A better wavefunction lets one electron be far out while the other is close in, and can also let the two avoid each other.

The reference calculation does this by multiplying an exponential in $r_1+r_2$ by polynomials in $r_1+r_2$, $r_1-r_2$ and $r_{12}$ (a Hylleraas expansion). Raising the total polynomial degree from 3 to 4 lowers the energy by 21 meV; going from 4 to 5 lowers it by 1.0 meV. The value $-0.52771$ hartree is still a variational upper bound, so the errors measured from it are lower bounds on the true basis errors.

### (d) Borrowed functions and unequal bases

The functions centred on the neighbouring atoms can describe charge that extends away from the hydride nucleus. In DZ they lower $E(\mathrm{H^-})$ by 0.640 eV, which is 43% of $d(\mathrm{H^-})$. In aDZ, where the ion already has its own diffuse functions, the gain is 0.031 eV. The neighbours thus partly replace the missing functions. Free hydride in DZ has no neighbours to borrow from.

This explains part of the smaller error of $\mathrm{BH_4^-}$. It cannot explain all of it: even with the borrowed functions, $\mathrm{H^-}$ in DZ stays $1.474-0.640=0.834$ eV above its aDZ energy, whereas $d(\mathrm{BH_4^-})$ is only 0.416 eV. That bonding also makes the charge more compact is a plausible further reason, but these data do not test it.

If the free ion in the DZ affinity is given the borrowed functions, the affinity becomes $4.372-0.640=3.732$ eV. This is still 0.529 eV above the aDZ value, so the borrowing correction for hydride does not replace diffuse functions.

Now give aDZ functions to free $\mathrm{H^-}$ alone and leave both molecules in DZ. The affinity falls by the whole of $d(\mathrm{H^-})$:

$$A_{\rm mixed}=4.372-1.474=2.898\ \text{eV}.$$

This intervention confirms that the free ion causes the overestimate, since treating it alone removes the excess. It also overshoots: the result is 0.305 eV below aDZ, which is $d(\mathrm{BH_4^-})-d(\mathrm{BH_3})$. The raised energy of $\mathrm{BH_4^-}$ now makes the complex too easy to dissociate. Both anions therefore need diffuse functions. Borane matters less: leaving only $\mathrm{BH_3}$ in DZ would give $2.898+0.416=3.314$ eV, which is $d(\mathrm{BH_3})=0.111$ eV above the aDZ value. Using aDZ for all three species removes this remaining imbalance.

### (e) Convergence with the valence basis

The triple-zeta affinities use full CI for $\mathrm{H^-}$. For the molecules, the MP2 energy difference $E(\mathrm{BH_3})-E(\mathrm{BH_4^-})$ is corrected by the difference between CCSD(T) and MP2 found in the matching double-zeta basis. This correction is 0.159 eV in DZ and 0.181 eV in aDZ. Its modest change supports the transfer to triple zeta but does not bound the error.

Without diffuse functions the overestimate is now

$$4.028-3.294=0.734\ \text{eV},$$

compared with 1.169 eV in double zeta. A larger valence basis reduces the error, but at triple zeta it is still large. In the limit of a complete basis the distinction between valence and diffuse functions disappears, and so must the difference. The overestimate is a property of these finite bases.

The remaining error of aDZ does not follow the hydride error. Going from aDZ to TZ+sp lowers $\mathrm{H^-}$ by $0.100-0.045=0.055$ eV, which alone would reduce $A$. Instead $A$ rises from 3.203 to 3.294 eV, by 0.091 eV. The difference $E(\mathrm{BH_3})-E(\mathrm{BH_4^-})$ must therefore have risen by $0.091+0.055=0.146$ eV: the larger basis favours the complex. Once diffuse functions are present, free hydride no longer dominates the basis error. The change of about 0.1 eV is a reason to quote the electronic affinity as about 3.3 eV and no more finely.

The fixed geometry matters little. Relaxing the bond lengths in DZ changes $A_{\rm DZ}$ by less than 1 meV.

### (f) Enthalpy, hydration and the plating bath

**Enthalpy.** For an ideal gas, translation contributes $\tfrac32k_BT$ per particle and the $pV$ term contributes $k_BT$. A nonlinear molecule has a further $\tfrac32k_BT$ from classical rotation. These terms total $4k_BT$ for each molecule, which cancel between $\mathrm{BH_3}$ and $\mathrm{BH_4^-}$, and $\tfrac52k_BT$ for $\mathrm{H^-}$. Hence

$$\Delta H(T)=A+H_{\rm vib}(\mathrm{BH_3})-H_{\rm vib}(\mathrm{BH_4^-})+\tfrac52k_BT, \tag{7}$$

$$H_{\rm vib}=\sum_i\left(\frac{\hbar\omega_i}{2}+\frac{\hbar\omega_i}{e^{\hbar\omega_i/k_BT}-1}\right).$$

The zero-point terms give $0.742-0.941=-0.199$ eV: the complex has more vibrational energy to lose. At 298.15 K, $\tfrac52k_BT=0.064$ eV. With the small contribution of thermally excited vibrations the full shift is −0.136 eV, so

$$\Delta H(298.15\ \mathrm K)=3.294-0.136=3.158\ \text{eV}\approx305\ \text{kJ/mol}.$$

Given the accuracy found in (e), this should be quoted as about 3.2 eV, or roughly 300 kJ/mol.

The vibrations were computed by Hartree–Fock in DZ. The breathing mode offers a simple check. When all $n$ bonds stretch by the same amount $x$, symmetry keeps boron at rest. The energy is $\tfrac12nm_{\rm H}\dot x^2+\tfrac12Kx^2$, where $K$ is the curvature of the total energy, so $\omega=\sqrt{K/(nm_{\rm H})}$. This gives 2650 cm⁻¹ for $\mathrm{BH_3}$ and 2318 cm⁻¹ for $\mathrm{BH_4^-}$; each agrees within 1% with a mode of the full force-constant matrix. Anharmonicity is left out.

**Hydration.** In the Born model an ion of radius $a$ in a medium of relative permittivity $\varepsilon$ is stabilized by $(e^2/8\pi\varepsilon_0a)(1-1/\varepsilon)$. Take rough radii of 1.4 Å for $\mathrm{H^-}$ and 2.0 Å for $\mathrm{BH_4^-}$, and $\varepsilon\approx78$. With $e^2/8\pi\varepsilon_0=7.2$ eV Å, the reaction energy shifts by

$$-7.2\left(1-\frac1{78}\right)\left(\frac1{1.4}-\frac1{2.0}\right)\text{eV}\approx-1.5\ \text{eV}.$$

With these radii the smaller ion gains more. The result depends strongly on the radius chosen for the diffuse hydride ion: with 1.8 Å, the rms distance of the reference calculation in (c), the shift is only −0.4 eV. The model also omits the solvation of neutral $\mathrm{BH_3}$, whose empty boron orbital can accept a lone pair from water. The estimate is therefore a rough free energy and not a correction to add to the enthalpy above.

**The real bath.** Borohydride baths for nickel–boron are strongly alkaline and can run hot, near 90 °C. Temperature is a minor matter for the gas-phase number: the vibrational and thermal shift is −0.129 eV at 333.15 K (60 °C), only 0.007 eV from its value at 298.15 K, and at this rate heating to 90 °C would add only about as much again. The assumption that fails is the release of free hydride into a vacuum. In water hydride does not persist, and in the bath hydrogen is passed on to a metal surface or to water. The estimates above, from −0.4 to −1.5 eV, show that hydration can change the reaction energy substantially but do not fix by how much. Bonding to the surface changes it again. The affinity can serve to compare hydride donors in the gas phase at one level of theory; it is neither a reduction potential nor an activation energy.

## Numbers as computed

```
B-H length BH3, MP2/aDZ: 1.202 angstrom
B-H length BH4-, MP2/aDZ: 1.249 angstrom
E(BH3) CCSD(T)/DZ: -26.50866 hartree
E(BH4-) CCSD(T)/DZ: -27.13917 hartree
E(H-) full CI/DZ: -0.46986 hartree
E(H atom)/DZ: -0.49928 hartree
E(H)-E(H-)/DZ: -0.801 eV
rms radius H-/DZ: 2.08 bohr
E(BH3) CCSD(T)/aDZ: -26.51273 hartree
E(BH4-) CCSD(T)/aDZ: -27.15447 hartree
E(H-) full CI/aDZ: -0.52403 hartree
E(H atom)/aDZ: -0.49933 hartree
E(H)-E(H-)/aDZ: 0.672 eV
rms radius H-/aDZ: 3.15 bohr
E(H-) Hylleraas, degree 5: -0.52771 hartree
Hylleraas gain, degree 3 to 4: 21.12 meV
Hylleraas gain, degree 4 to 5: 1.02 meV
E(H-) full CI/aug-cc-pVQZ: -0.52714 hartree
rms radius H- Hylleraas: 3.41 bohr
H- error left in aDZ: 0.100 eV
H- error left in TZ+sp: 0.045 eV
d(H-): 1.474 eV
d(BH3): 0.111 eV
d(BH4-): 0.416 eV
Affinity DZ: 4.372 eV
Affinity aDZ: 3.203 eV
Affinity TZ: 4.028 eV
Affinity TZ+sp: 3.294 eV
Overestimate DZ: 1.169 eV
Overestimate TZ: 0.734 eV
Overestimate DZ, Hartree-Fock: 0.905 eV
Affinity, diffuse on free H- only: 2.898 eV
H- gain from neighbour functions, DZ: 0.640 eV
H- gain from neighbour functions, aDZ: 0.031 eV
CCSD(T)-MP2 correction, DZ: 0.159 eV
CCSD(T)-MP2 correction, aDZ: 0.181 eV
Distant pair minus fragments: -0.055 meV
DZ geometry relaxation of affinity: -0.116 meV
Zero-point energy BH3, HF/DZ: 0.742 eV
Breathing mode BH3, from curvature: 2650 cm^-1
Zero-point energy BH4-, HF/DZ: 0.941 eV
Breathing mode BH4-, from curvature: 2318 cm^-1
Vibration+thermal shift at 298.15 K: -0.136 eV
Vibration+thermal shift at 333.15 K: -0.129 eV
Affinity enthalpy 298.15 K, TZ+sp: 3.158 eV
Same in molar units: 305 kJ/mol
Rough Born radius H-: 1.4 angstrom
Rough Born radius BH4-: 2.0 angstrom
Rough relative permittivity: 78 (no unit)
Rough Born hydration shift: -1.5 eV
```
